# Missing transitions above a cutoff and the offset in Re ε: a numerical check

```python
"""
Error in Re(epsilon) when optical transitions above a cutoff are omitted.

Result under test, for photon energy w below the cutoff Ec:
    offset(w) = wp^2 * sum_{E_j >= Ec} f_j / (E_j^2 - w^2)
It is bracketed by the missing strength f_miss = 1 - f_kept and by the missing
second moment S_miss = S - S_kept, where S = (hbar^2/3m) <laplacian V>:
    wp^2 f_miss/(S_miss/f_miss - w^2) <= offset(w) <= wp^2 f_miss/(Ec^2 - w^2)

Symbols: E_j transition energy (eV), f_j oscillator strength per valence
electron, wp valence plasma energy (eV), V crystal potential (eV).
Silicon is described by a local empirical pseudopotential with the standard
form factors at |G|^2 = 3, 8, 11 (units (2 pi/a)^2). Spectra are
independent-particle spectra, without local fields or spin-orbit coupling.
"""
from itertools import permutations
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh

# ---------- inputs ----------
LATTICE = 5.43                                   # angstrom
FORM_FACTORS_RY = {3: -0.21, 8: 0.04, 11: 0.08}  # rydberg
RYDBERG = const.physical_constants["Rydberg constant times hc in eV"][0]
HBAR2_OVER_M = const.hbar**2 / (const.m_e * const.e) * 1e20   # eV angstrom^2
G_UNIT = 2 * np.pi / LATTICE                     # 1/angstrom
DENSITY = 32 / (LATTICE * 1e-10)**3              # valence electrons per m^3
WP2 = const.hbar**2 * DENSITY / (const.epsilon_0 * const.m_e)  # eV^2
DAMPING = 0.1                                    # eV
CUTOFF = 10.0                                    # eV


def silicon_transitions(n_grid, g2_max):
    """Transition energies, strengths per electron, and (hbar^2/3m)<lap V>."""
    r = range(-6, 7)
    g = np.array([(i, j, k) for i in r for j in r for k in r
                  if i % 2 == j % 2 == k % 2 and i*i + j*j + k*k <= g2_max])
    diff = g[:, None, :] - g[None, :, :]
    diff2 = (diff**2).sum(axis=2)
    structure = np.cos(np.pi / 4 * diff.sum(axis=2))
    potential = np.zeros(diff2.shape)
    for shell, value in FORM_FACTORS_RY.items():
        mask = diff2 == shell
        potential[mask] = value * RYDBERG * structure[mask]
    laplacian = -potential * diff2 * G_UNIT**2
    # Cubic-symmetric uniform grid, reduced to kx >= ky >= kz > 0.
    # Inversion and reflections give every point the same factor of eight.
    points, weights = [], []
    for i in range(1, 2 * n_grid, 2):
        for j in range(1, i + 1, 2):
            for k in range(1, j + 1, 2):
                if i + j + k < 3 * n_grid:
                    points.append(np.array([i, j, k]) / (2 * n_grid))
                    weights.append(len(set(permutations((i, j, k)))))
    weights = np.array(weights) / sum(weights)
    energies, strengths, moment = [], [], 0.0
    for kpt, weight in zip(points, weights):
        kg = (kpt + g) * G_UNIT
        ham = potential + np.diag(0.5 * HBAR2_OVER_M * (kg**2).sum(axis=1))
        level, vec = eigh(ham)
        occ, emp = vec[:, :4], vec[:, 4:]
        gap = level[None, 4:] - level[:4, None]
        k2 = sum((occ.T @ (kg[:, x, None] * emp))**2 for x in range(3))
        energies.append(gap.ravel())
        # spin factor 2 divided by 8 valence electrons per cell gives 1/4
        strengths.append((weight * 2/3 * HBAR2_OVER_M * k2 / gap / 4).ravel())
        moment += weight * HBAR2_OVER_M/3 * np.sum(occ * (laplacian @ occ))/4
    return (np.concatenate(energies), np.concatenate(strengths), moment,
            len(g), len(points))


def dielectric(w, energies, strengths):
    """Complex dielectric function of a set of transitions."""
    return 1 + WP2 * np.sum(strengths / (energies**2 - (w + 1j*DAMPING)**2))


# ---------- Kramers-Kronig tail, tested on a Lorentz oscillator ----------
def lorentz(w):
    return 1 + 16.0**2 / (4.0**2 - w**2 - 1j * w)


w_test = 3.0
below = 2/np.pi * quad(lambda x: x * lorentz(x).imag / (x + w_test), 0, CUTOFF,
                       weight="cauchy", wvar=w_test)[0]
above = 2/np.pi * quad(lambda x: x * lorentz(x).imag / (x*x - w_test**2),
                       CUTOFF, np.inf)[0]
assert abs(lorentz(w_test).real - 1 - below - above) < 1e-5

# ---------- power-law tails eps2 = E^-s, cutoff at E = 1 ----------
tail_ratio = {}
for s in (3.0, 4.5):
    inverse = quad(lambda x: x**(-s - 1), 1, np.inf)[0]
    strength = quad(lambda x: x**(1 - s), 1, np.inf)[0]
    tail_ratio[s] = inverse / strength
    assert abs(tail_ratio[s] - (s - 2) / s) < 1e-7


def tail_near_edge(delta, s=4.5):
    """Tail integral at w = 1 - delta, with E = w + delta*exp(u)."""
    w = 1 - delta

    def integrand(u):
        x = w + delta * np.exp(u)
        return x**(1 - s) / (x + w)
    edge = -np.log(delta)
    return 2/np.pi * (quad(integrand, 0, edge, limit=200)[0]
                      + quad(integrand, edge, edge + 20, limit=200)[0])


log_growth = tail_near_edge(1e-6) - tail_near_edge(1e-4)
assert abs(log_growth - np.log(100) / np.pi) < 5e-3

# ---------- silicon: sum rules ----------
E, f, S_ground, n_pw, n_k = silicon_transitions(16, 24)
f_total = f.sum()
S_states = np.sum(f * E**2)
assert abs(f_total - 1) < 5e-3            # finite basis
assert abs(S_states / S_ground - 1) < 1e-8

# ---------- silicon: offset against its bracket ----------
table = []
for ec in (8.0, CUTOFF, 15.0, 20.0):
    kept = E < ec
    f_miss = 1 - f[kept].sum()
    S_miss = S_ground - np.sum(f[kept] * E[kept]**2)
    for w in (0.0, 0.3 * ec, 0.6 * ec):
        actual = (dielectric(w, E, f) - dielectric(w, E[kept], f[kept])).real
        lower = WP2 * f_miss / (S_miss / f_miss - w**2)
        upper = WP2 * f_miss / (ec**2 - w**2)
        assert lower < actual < upper
        if w == 0.0:
            table.append((ec, f_miss, lower, actual, upper))

kept = E < CUTOFF
E_low, f_low = E[kept], f[kept]
f_miss, lower0, offset0, upper0 = table[1][1:]
mean_energy = np.sqrt(WP2 * f_miss / offset0)
growth = []
for w in (2.0, 3.0, 4.0, 6.0, 8.0):
    value = (dielectric(w, E, f) - dielectric(w, E_low, f_low)).real
    assert value > offset0 / (1 - w**2 / mean_energy**2) * (1 - 2e-3)
    assert value < offset0 / (1 - w**2 / CUTOFF**2)
    growth.append((w, value))

# ---------- convergence of the offset ----------


def static_offset(n_grid, g2_max):
    e, s = silicon_transitions(n_grid, g2_max)[:2]
    return WP2 * np.sum(s[e >= CUTOFF] / e[e >= CUTOFF]**2)


coarse = static_offset(12, 24)
large_basis = static_offset(12, 32)
change_k = abs(coarse / offset0 - 1)
change_basis = abs(large_basis / coarse - 1)
assert change_k < 0.03 and change_basis < 0.03

# ---------- mixing of kept and omitted transitions ----------
ALPHA = 0.2                               # round model kernel strength
beta = ALPHA / (4 * np.pi)
edges = np.concatenate([np.arange(200) / 10, np.arange(20, E.max() + 2)])
f_bin = np.histogram(E, edges, weights=f)[0]
fe_bin = np.histogram(E, edges, weights=f * E)[0]
filled = f_bin > 1e-14
E_bin, d_bin = fe_bin[filled] / f_bin[filled], np.sqrt(WP2 * f_bin[filled])
low = E_bin < CUTOFF


def coupled_modes(energy, dipole):
    squares, modes = eigh(np.diag(energy**2) - beta*np.outer(dipole, dipole))
    assert squares[0] > 0
    return squares, (dipole @ modes)**2


full_modes = coupled_modes(E_bin, d_bin)
low_modes = coupled_modes(E_bin[low], d_bin[low])
mixing = []
for w in (0.0, 2.0, 3.0, 4.0):
    z2 = (w + 1j * DAMPING)**2
    full = np.sum(full_modes[1] / (full_modes[0] - z2))
    truncated = np.sum(low_modes[1] / (low_modes[0] - z2))
    x_low = np.sum(d_bin[low]**2 / (E_bin[low]**2 - z2))
    x_high = np.sum(d_bin[~low]**2 / (E_bin[~low]**2 - z2))
    formula = x_high / ((1 - beta*x_low) * (1 - beta*(x_low + x_high)))
    assert abs(full - truncated - formula) < 1e-7 * abs(full)
    mixing.append((w, (full - truncated).real,
                   (full - truncated - x_high).real))

# ---------- refractive index and other neglected effects ----------
wavelength = 1550.0                       # nm
photon = const.h * const.c / (const.e * wavelength * 1e-9)
eps_full = dielectric(photon, E, f)
eps_cut = dielectric(photon, E_low, f_low)
n_full, n_cut = np.sqrt(eps_full).real, np.sqrt(eps_cut).real
shifted = WP2 * np.sum(f[~kept] / (E[~kept] + 1.0)**2)
CORE_EDGE = 100.0                         # eV, rough
core_bound = WP2 * (10 / 4) / CORE_EDGE**2
scan = np.arange(2.5, 6.01, 0.05)
absorption = np.array([dielectric(w, E, f).imag for w in scan])

# ---------- output ----------
print(f"lattice constant = {LATTICE:.2f} angstrom")
print("form factors at G^2=3,8,11 =",
      *[f"{v:.2f}" for v in FORM_FACTORS_RY.values()], "Ry")
print(f"plane waves = {n_pw}, irreducible k-points = {n_k}")
print(f"damping = {DAMPING:.2f} eV")
print(f"valence plasma energy = {np.sqrt(WP2):.3f} eV")
print(f"plasma energy squared = {WP2:.2f} eV^2")
print(f"lowest direct transition on grid = {E.min():.3f} eV")
print(f"Im eps maximum = {absorption.max():.1f} "
      f"at {scan[absorption.argmax()]:.2f} eV")
print(f"total strength per electron = {f_total:.5f}")
print(f"second moment from transitions = {S_states:.3f} eV^2")
print(f"second moment from ground state = {S_ground:.3f} eV^2")
print("cutoff eV | missing strength | lower | offset at 0 | upper")
for row in table:
    print("{:5.1f} | {:.4f} | {:.4f} | {:.4f} | {:.4f}".format(*row))
print(f"main cutoff = {CUTOFF:.1f} eV")
print(f"mean energy of omitted part = {mean_energy:.3f} eV")
print(f"(cutoff/mean energy)^2 = {(CUTOFF / mean_energy)**2:.3f}")
for s, ratio in tail_ratio.items():
    print(f"same ratio, tail E^-{s:.1f} = {ratio:.3f}")
print(f"damped static eps, all transitions = {dielectric(0, E, f).real:.3f}")
print(f"damped static eps, truncated = {dielectric(0, E_low, f_low).real:.3f}")
for w, value in growth:
    print(f"offset at {w:.1f} eV = {value:.4f}, "
          f"ratio to static = {value / offset0:.3f}")
print(f"photon energy at {wavelength:.0f} nm = {photon:.4f} eV")
print(f"offset at {wavelength:.0f} nm = {(eps_full - eps_cut).real:.4f}")
print(f"index, all = {n_full:.4f}, truncated = {n_cut:.4f}")
print(f"index error = {n_full - n_cut:.4f}")
print(f"offset change, coarser k-grid = {100 * change_k:.2f} %")
print(f"offset change, larger basis = {100 * change_basis:.2f} %")
print(f"kernel alpha = {ALPHA:.2f}, beta = {beta:.5f}")
print("mixing: eV | total loss in Re eps | left after uncoupled tail added")
for row in mixing:
    print("{:.1f} | {:.4f} | {:.4f}".format(*row))
print(f"static offset, omitted part raised 1 eV = {shifted:.4f}")
print(f"core edge (rough) = {CORE_EDGE:.0f} eV")
print(f"core contribution, upper bound = {core_bound:.3f}")
print("tests ok")
```

Printed output:

```
lattice constant = 5.43 angstrom
form factors at G^2=3,8,11 = -0.21 0.04 0.08 Ry
plane waves = 137, irreducible k-points = 408
damping = 0.10 eV
valence plasma energy = 16.601 eV
plasma energy squared = 275.59 eV^2
lowest direct transition on grid = 3.127 eV
Im eps maximum = 41.6 at 4.25 eV
total strength per electron = 0.99888
second moment from transitions = 80.067 eV^2
second moment from ground state = 80.067 eV^2
cutoff eV | missing strength | lower | offset at 0 | upper
  8.0 | 0.2108 | 0.2066 | 0.4444 | 0.9079
 10.0 | 0.1397 | 0.1002 | 0.1930 | 0.3849
 15.0 | 0.0629 | 0.0259 | 0.0435 | 0.0771
 20.0 | 0.0292 | 0.0073 | 0.0107 | 0.0201
main cutoff = 10.0 eV
mean energy of omitted part = 14.121 eV
(cutoff/mean energy)^2 = 0.502
same ratio, tail E^-3.0 = 0.333
same ratio, tail E^-4.5 = 0.556
damped static eps, all transitions = 11.451
damped static eps, truncated = 11.258
offset at 2.0 eV = 0.1982, ratio to static = 1.027
offset at 3.0 eV = 0.2051, ratio to static = 1.062
offset at 4.0 eV = 0.2157, ratio to static = 1.117
offset at 6.0 eV = 0.2547, ratio to static = 1.319
offset at 8.0 eV = 0.3518, ratio to static = 1.822
photon energy at 1550 nm = 0.7999 eV
offset at 1550 nm = 0.1938
index, all = 3.4366, truncated = 3.4083
index error = 0.0283
offset change, coarser k-grid = 0.33 %
offset change, larger basis = 0.05 %
kernel alpha = 0.20, beta = 0.01592
mixing: eV | total loss in Re eps | left after uncoupled tail added
0.0 | 0.2767 | 0.0837
2.0 | 0.3176 | 0.1195
3.0 | 0.4889 | 0.2838
4.0 | 0.1081 | -0.1076
static offset, omitted part raised 1 eV = 0.1660
core edge (rough) = 100 eV
core contribution, upper bound = 0.069
tests ok
```
